# Finite-size correction of ionic self-diffusion and the viscosity in its slope

Someone who needs the self-diffusion coefficient of an ion in a melt must decide how to spend a fixed amount of computing: one large periodic box, several boxes extrapolated to infinite size, or one moderate box plus a separate viscosity. The choice depends on how the diffusion coefficient approaches its infinite-size value, and on whether the slope of that approach is known beforehand.

The example is a model ionic melt at 1200 K with 64, 216 and 512 ions. Lengths are in nm, diffusion coefficients in $10^{-5}$ cm²/s and viscosities in mPa s, because atomic units are unnatural here.

## What the naive scheme gives

The naive scheme runs one box, follows unwrapped ion positions and reads $D$ from the mean-square displacement. The three cubic boxes, at equal density and temperature, give:

| Ions | $L$ (nm) | $D(L)$ |
|---|---:|---:|
| 64 | 0.9245 | 13.89 ± 0.23 |
| 216 | 1.3868 | 15.19 ± 0.32 |
| 512 | 1.8491 | 15.43 ± 0.21 |

Errors are one standard error, obtained by pooling the variance over the three boxes on the assumption that it falls as $1/N$. Collective shear modes move many ions together, and their share of the variance falls only as $1/L^2$, so the error of the largest box is probably somewhat too small. A constant fitted to these values has $\chi^2=26.7$ for two degrees of freedom, so sampling noise does not account for the differences. Enlarging the box until the effect disappears requires knowing how fast it decays.

## The missing motion

Let $k_BT$ be the thermal energy and $\eta$ the shear viscosity. Linear response connects diffusion to the mobility tensor $\mu$, the drift velocity per unit steady force on the tagged ion:

$$D=\frac{k_BT}{3}\,\mathrm{Tr}\,\mu .$$

In an infinite fluid, a force $\mathbf F$ on the ion drags the surrounding fluid along. In a periodic box every image of the ion is pushed too. The simulation keeps total momentum at zero, which requires a uniform counterforce $-\mathbf F/V$ per volume, with $V=L^3$. The force density is therefore

$$\mathbf f(\mathbf r)=\mathbf F\Big[\sum_{\mathbf n}\delta(\mathbf r-\mathbf nL)-\frac1V\Big]
=\frac{\mathbf F}{V}\sum_{\mathbf k\ne0}e^{i\mathbf k\cdot\mathbf r},\qquad \mathbf k=\frac{2\pi\mathbf n}{L}.$$

Assume an isotropic, incompressible fluid responding slowly enough for the steady Stokes equations:

$$\eta\nabla^2\mathbf u-\nabla p+\mathbf f=0,\qquad \nabla\cdot\mathbf u=0 .$$

For each nonzero wavevector,

$$-\eta k^2\mathbf u_k-i\mathbf k p_k+\mathbf F/V=0,\qquad \mathbf k\cdot\mathbf u_k=0 .$$

The scalar product with $\mathbf k$ removes $\mathbf u_k$ and gives $p_k=-i\,\mathbf k\cdot\mathbf F/(Vk^2)$. Inserting this pressure,

$$\mathbf u_k=\frac{1}{\eta Vk^2}\left(1-\hat{\mathbf k}\hat{\mathbf k}\right)\mathbf F .$$

The uniform velocity $\mathbf u_0$ is zero because the total momentum is zero. The periodic response tensor is thus

$$T_L(\mathbf r)=\frac1{\eta V}\sum_{\mathbf k\ne0}\frac{1-\hat{\mathbf k}\hat{\mathbf k}}{k^2}e^{i\mathbf k\cdot\mathbf r}.$$

This continuum expression fails close to the ion, where molecular structure matters. The same local structure is present in the infinite fluid, however. What differs is a smooth flow produced by the distant images and the counterforce, and to leading order in ion size over box length the ion is carried along by it. Hence

$$D(L)-D_0=\frac{k_BT}{3}\lim_{r\to0}\mathrm{Tr}\,[T_L(\mathbf r)-T_\infty(\mathbf r)].$$

Since $\mathrm{Tr}(1-\hat{\mathbf k}\hat{\mathbf k})=2$, the periodic trace is $(2/\eta V)\sum_{\mathbf k\ne0} e^{i\mathbf k\cdot\mathbf r}/k^2$. In the infinite fluid, $V^{-1}\sum_{\mathbf k}$ becomes $\int d^3k/(2\pi)^3$, and the integral of $e^{i\mathbf k\cdot\mathbf r}/k^2$ is $1/(4\pi r)$. The free trace is therefore $1/(2\pi\eta r)$, and

$$\mathrm{Tr}[T_L-T_\infty]=\frac1{2\pi\eta}\Big[\frac{4\pi}{V}\sum_{\mathbf k\ne0}\frac{e^{i\mathbf k\cdot\mathbf r}}{k^2}-\frac1r\Big].$$

The bracket has the dimension of inverse length, and $L$ is the only length left as $r\to0$. Call its limit $-\xi/L$. Then

$$\boxed{D(L)=D_0-\frac{S}{L},\qquad S=\frac{\xi k_BT}{6\pi\eta}}$$

to leading order. This is the Yeh–Hummer term. Ion mass, size and charge do not enter $S$ directly, so cation and anion share one slope.

## The number $\xi$

The bracket is the potential at a unit point charge due to its periodic images and a neutralizing background, with zero mean potential. The sum converges poorly, so split

$$\frac1{k^2}=\frac{e^{-k^2s^2}}{k^2}+\frac{1-e^{-k^2s^2}}{k^2}.$$

With the factor $4\pi$, the second part is the Fourier transform of $\mathrm{erfc}(r/2s)/r$. Its value at $k=0$ is $4\pi s^2$, which must be subtracted because that mode is absent. For $s\ll L$ the images contribute negligibly to this short-range part. At the origin,

$$\lim_{r\to0}\frac{\mathrm{erfc}(r/2s)-1}{r}=-\frac1{s\sqrt\pi}.$$

Collecting the pieces,

$$\frac{\xi}{L}=\frac1{s\sqrt\pi}+\frac{4\pi s^2}{V}-\frac{4\pi}{V}\sum_{\mathbf k\ne0}\frac{e^{-k^2s^2}}{k^2}.$$

This gives $\xi=2.837297$. A real-space sum over point charges, each compensated by a uniform cube, tests it. Such cells produce a mean potential $\pi/(6L)$, which has to be subtracted. It follows from the $k\to0$ limit: the mean is $-(2\pi/3V)\int\rho r^2d^3r$, and the background cube contributes $\int\rho r^2d^3r=-L^2/4$. The real-space result is 2.837304.

## When the ion is not small

The same potential yields the next term for a sphere of radius $a$ whose force is spread uniformly over its surface. With $1/r$ removed, the periodic potential $\psi$ obeys $\nabla^2\psi=4\pi/V$ near the origin, because of the background. Hence

$$\psi(\mathbf r)=-\frac{\xi}{L}+\frac{2\pi r^2}{3V}+h(\mathbf r),$$

where $h$ is harmonic and $h(0)=0$. The mobility needs two surface averages, one over where the force acts and one over where the velocity is sampled. For two independent surface points, $\langle|\mathbf r_1-\mathbf r_2|^2\rangle=2a^2$ and $\langle1/|\mathbf r_1-\mathbf r_2|\rangle=1/a$, while $h$ averages to zero by the mean-value property. Dividing by the free value $1/a$,

$$\frac{D(L)}{D_0}=1-\xi\frac aL+\frac{4\pi}{3}\Big(\frac aL\Big)^3,\qquad 2a<L .$$

A direct mode sum at $a/L=0.2$ gives 0.46605, and so does this formula; the linear term alone gives 0.43254. A rigid sphere can also redistribute its surface force in the image flow, an effect of higher order that this calculation leaves out.

With the stick relation $D_0=k_BT/(6\pi\eta a)$, the relative leading error is $\xi a/L$. A more viscous liquid therefore has a smaller absolute correction, but its relative correction is unchanged if $\eta D_0$ stays the same.

## Measuring without biasing the slope

At long times the mean-square displacement is $6Dt+c$, where $c$ comes from early motion. A difference removes $c$:

$$D=\frac{\mathrm{MSD}(t_2)-\mathrm{MSD}(t_1)}{6(t_2-t_1)} .$$

The window must start after momentum has crossed the box. From the trace above, each wavevector contributes $2k_BT/(3\eta Vk^2)$ to $D$. With mass density $\rho_m$, a shear mode decays at the rate $\gamma_k=\eta k^2/\rho_m$, so the part still missing at time $t$ carries the factor $e^{-\gamma_kt}$. Averaged over the window, the deficit is

$$\delta D=\frac{2k_BT}{3\eta V}\sum_{\mathbf k\ne0}\frac{1}{k^2}\,
\frac{e^{-\gamma_kt_1}-e^{-\gamma_kt_2}}{\gamma_k(t_2-t_1)} .$$

This estimate neglects the ion's own motion during the decay and uses the macroscopic viscosity even at wavelengths of a few ion diameters, where the effective viscosity can be lower. The slowest decay time, $\rho_mL^2/(4\pi^2\eta)$, grows as $L^2$. A window suited to a small box can thus be too early for a large one. It then lowers $D$ most in the largest box, flattens the line and makes the inferred viscosity too high.

The thermostat must also conserve momentum. A drag of strength $\zeta$ per volume on all ions would replace $\eta k^2$ by $\eta k^2+\zeta$, and the correction would fail for modes with $\eta k^2\lesssim\zeta$. Global velocity rescaling, used here, keeps the total momentum at zero and damps the shear modes only negligibly.

An independent viscosity comes from the equilibrium shear stress $P$:

$$\eta=\frac{V}{k_BT}\int_0^{t_c}\langle P(0)P(t)\rangle\,dt .$$

Isotropy allows an average over five orthogonal components: $P_{xy}$, $P_{xz}$, $P_{yz}$, $(P_{xx}-P_{yy})/2$ and $(2P_{zz}-P_{xx}-P_{yy})/(2\sqrt3)$.

The scheme is then:

1. Run neutral cubic boxes at the same density, temperature and interaction, with zero total momentum.
2. Obtain $D(L)$ from a common window, and compare its start with the momentum time of the largest box.
3. Obtain $\eta$ from the stress and add $\xi k_BT/(6\pi\eta L)$ to each $D(L)$.
4. Separately fit a free line in $1/L$, and compare its slope with the stress prediction.

## The melt, worked through

The ions have the masses of Li and F, equal diameters of 0.21 nm, a repulsive core and a weakened Coulomb force cut off at 0.315 nm. The displacement window is 0.359 to 0.838 ps. The stress integral gives $\eta=0.641\pm0.034$ mPa s with a cutoff of 0.479 ps; cutoffs of 0.359 and 0.718 ps give 0.623 and 0.640 mPa s.

With $k_BT=1.657\times10^{-20}$ J, the predicted slope is

$$S=\frac{2.8373\times1.657\times10^{-20}}{6\pi\times0.641\times10^{-3}}
=3.89\times10^{-18}\ \mathrm{m^3/s},$$

or 3.89 in units of $10^{-5}$ cm²/s nm. Dividing by $L$ gives corrections of 4.21, 2.80 and 2.10. The corrected coefficients are 18.09, 18.00 and 17.53. Their $\chi^2$ about a common value is 3.7, against 26.7 before correction; both figures count sampling errors alone.

The weighted mean is $D_0=17.83\pm0.21$, or $1.78\times10^{-8}$ m²/s. Its error has two parts. Sampling contributes 0.14. The mean correction is about 3.0 and the viscosity is uncertain by 5.3 %, which contributes 0.16. They add in quadrature.

For the free line, let $x_i=1/L_i$ and $w_i=1/\sigma_i^2$, with $\bar x$ and $\bar D$ the weighted means. Minimizing $\sum_iw_i(D_i-D_0+Sx_i)^2$ with respect to $D_0$ gives $D_0=\bar D+S\bar x$. Substituting this and minimizing with respect to $S$ gives

$$S=-\frac{\sum_iw_i(x_i-\bar x)(D_i-\bar D)}{\sum_iw_i(x_i-\bar x)^2},\qquad
\sigma_S=\Big[\sum_iw_i(x_i-\bar x)^2\Big]^{-1/2}.$$

Here $\bar x=0.774$ nm⁻¹ and $\bar D=14.82$. The fit yields $S=2.89\pm0.57$ and $D_0=14.82+2.89\times0.774=17.06$, with error 0.46. The viscosity from the slope is

$$\eta=\frac{\xi k_BT}{6\pi S}=0.86\pm0.17\ \mathrm{mPa\,s}.$$

This is 34 % above the stress value. The two slopes differ by 1.00, while their combined standard error is $\sqrt{0.57^2+0.21^2}=0.61$, so the gap is about 1.6 standard errors. The data meet the test of agreement within three, but they do not establish the slope viscosity to better than about 20 %.

Sampling noise alone could produce a gap of this size, but an unfinished momentum tail may also contribute. The slowest momentum time in the largest box is 0.235 ps, not far below the window start of 0.359 ps. The estimated unfinished tail is 0.149 there and 0.001 in the smallest box. The finite-radius term is largest in the smallest box, where it is 0.043 for the stick radius of 0.077 nm used below and would be 0.080 for the geometric radius of 0.105 nm. Other terms of order $1/L^3$, such as that from a wavevector-dependent viscosity, were not estimated. Including both lowers the slope viscosity from 0.86 to 0.77 mPa s. The tail estimate was not tested against longer windows, and the remaining difference between the slopes is about 1.1 combined standard errors.

Separate fits give slopes of $3.21\pm0.69$ for the cation and $2.58\pm0.68$ for the anion. They are compatible with a common slope, but this is a weak test: the errors exceed 20 %, and the two ions differ only in mass and in the sign of their charge.

## Choosing the calculation

The free line is costly because it takes a small difference between noisy numbers. For two boxes,

$$\sigma_S=\frac{\sqrt{\sigma_1^2+\sigma_2^2}}{1/L_1-1/L_2}.$$

The smallest and largest boxes alone give $\sqrt{0.23^2+0.21^2}/0.541=0.58$, almost the error of the three-box fit. The middle box hardly improves the slope; its use is to reveal curvature. Reducing the 20 % slope error to the 5.3 % of the stress viscosity would take about $(20/5.3)^2\approx14$ times the sampling, if errors fall as the inverse square root of run length.

The largest box alone, corrected with the stress viscosity, has an error of $\sqrt{0.21^2+(2.10\times0.053)^2}=0.24$, about half that of the free intercept. This counts sampling only: it takes the pooled 0.21 at face value and omits the estimated tail of 0.149 in that box. For this melt and these run lengths, one corrected box is therefore the better route to $D_0$, and the other boxes serve to check the assumed size dependence. That comparison takes the stress viscosity from all the runs, 138 ps in total over all copies, of which 105 ps come from the 64-ion box; the size dependence of $\eta$ was not checked. The largest box alone supplies 15.6 ps, so its viscosity error would be about $5.3\,\%\times\sqrt{138/15.6}\approx16\,\%$, and the error of $D_0$ would rise to about 0.39. This is still below the 0.46 of the free line, which uses all three boxes, but the advantage is smaller.

Brute force is unattractive here. Reducing the leading term to 1 % of $D_0$ requires $L=3.89/0.178\approx21.9$ nm. At fixed density that means $512\,(21.9/1.85)^3$, or roughly $8\times10^5$ ions.

## Relation to molten LiF

The model's mass density is 1.74 g/cm³, near the rough 1.8 g/cm³ of molten LiF, but its viscosity of 0.64 mPa s is well below the roughly 1.5 to 2 mPa s reported for that melt near 1200 K. Its forces are not those of LiF, however, and the model needs a pressure of about 8 GPa to hold this density, which the real melt has near atmospheric pressure. Full ionic charges would give a Coulomb coupling of 66.3 in units of $k_BT$ times the ion diameter, against 10 here, and a real Li ion is much smaller than a fluoride ion. How far this moves $D_0$ was not calculated. Its effect on the leading size term enters through $\eta$: twice the viscosity would halve the correction in the largest box from 2.10 to 1.05. The thermal wavelength of Li, 0.019 nm, is about 9 % of the model diameter, which supports classical dynamics at this temperature.

The truncated force also means that long-range electrostatics was not tested. In a dilute electrolyte the box must be much larger than the screening length as well as the ion. Otherwise the periodic images can disturb the ionic atmosphere, and the hydrodynamic term alone may be insufficient; this case was not tested here. Nor does the formula correct a collective conductivity, which contains correlations between different ions. The numerical output below gives the remaining run data and the results for each species.

## Computed results

```
xi, reciprocal sum: 2.837297; real-space sum: 2.837304
sphere a/L=0.1: mode sum 0.72046, with cubic term 0.72046, linear only 0.71627
sphere a/L=0.2: mode sum 0.46605, with cubic term 0.46605, linear only 0.43254
temperature 1200 K, ion diameter 0.21 nm
masses: Li 6.94 u, F 18.998 u
reduced density 0.75, mass density 1.74 g/cm^3
Coulomb coupling/(kT diameter): model 10, full charges 66.3; model cutoff 0.315 nm
time step 1.20 fs, displacement window 0.359 to 0.838 ps
N=64: L=0.9245 nm, copies 8, time per copy 13.17 ps
  T/T_set 1.0020, energy drift 8.8e-06 kT/ion/ps, final rms travel 1.08 nm
  D all ions 13.89 +- 0.23 1e-5 cm^2/s
  D cation 14.19 +- 0.28, anion 13.58 +- 0.27 1e-5 cm^2/s
  Yeh-Hummer term 4.21, corrected D 18.09 1e-5 cm^2/s
  neglected: radius term 0.043, unfinished tail 0.001 1e-5 cm^2/s
  momentum diffusion time 0.059 ps
N=216: L=1.3868 nm, copies 2, time per copy 8.38 ps
  T/T_set 1.0026, energy drift -1.2e-04 kT/ion/ps, final rms travel 0.88 nm
  D all ions 15.19 +- 0.32 1e-5 cm^2/s
  D cation 15.38 +- 0.38, anion 15.01 +- 0.38 1e-5 cm^2/s
  Yeh-Hummer term 2.80, corrected D 18.00 1e-5 cm^2/s
  neglected: radius term 0.013, unfinished tail 0.035 1e-5 cm^2/s
  momentum diffusion time 0.132 ps
N=512: L=1.8491 nm, copies 1, time per copy 15.56 ps
  T/T_set 0.9999, energy drift 2.3e-05 kT/ion/ps, final rms travel 1.19 nm
  D all ions 15.43 +- 0.21 1e-5 cm^2/s
  D cation 15.92 +- 0.25, anion 14.93 +- 0.25 1e-5 cm^2/s
  Yeh-Hummer term 2.10, corrected D 17.53 1e-5 cm^2/s
  neglected: radius term 0.005, unfinished tail 0.149 1e-5 cm^2/s
  momentum diffusion time 0.235 ps
slope S from line 2.89 +- 0.57 1e-5 cm^2/s nm
slope S from stress viscosity 3.89 +- 0.21 1e-5 cm^2/s nm
slope S cation 3.21 +- 0.69, anion 2.58 +- 0.68 1e-5 cm^2/s nm
viscosity from slope 0.862 +- 0.169 mPa s
viscosity from slope with neglected terms included 0.773 mPa s
viscosity from stress 0.641 +- 0.034 mPa s (cutoff 0.479 ps)
  cutoff 0.359 ps: 0.623 mPa s; cutoff 0.718 ps: 0.640 mPa s
D0 from free line 17.06 +- 0.46 1e-5 cm^2/s
D0 from corrected boxes 17.83 +- 0.21 1e-5 cm^2/s
D0 cation 18.19, anion 17.46 1e-5 cm^2/s
chi-square: constant raw D 26.7, constant corrected D 3.7, free line 0.6
raw D below D0: smallest box 22.1 %, largest box 13.5 %
stick hydrodynamic radius 0.0769 nm
thermal wavelength of Li 0.0191 nm
```
